\section*{Depolarisation shift of intersubband absorption and its cancellation in parabolic wells, part 1}

(Sections cited here and not found follow in the second part.)

\section{The situation}

A thin semiconductor layer between two barriers of wider gap confines conduction electrons along the growth direction $z$ and leaves them free in the plane. The motion along $z$ is quantised into subbands with edges $E_1<E_2<\dots$, and far-infrared light polarised along $z$ lifts electrons from the first subband to the second. A single electron would absorb at $E_2-E_1$. A doped well holds a whole sheet of electrons, and the light drives all of them in phase. The oscillating sheet of charge produces a field of its own, at the frequency of the light, and each electron responds to the sum of the two fields. This field moves the line above $E_2-E_1$, by an amount called the depolarisation shift; exchange acts in the opposite direction and can outweigh it at low density (Remark 6). The same electrons also bend the bottom of the well through their static charge and change $E_2-E_1$ itself. In the Hartree mean field the position of the line is the outcome of these two effects, and in a parabolic well the two cancel exactly.

\section{Model and assumptions}

Atomic units are used in the algebra ($\hbar=e=m_e=4\pi\epsilon_0=1$), so frequencies and energies are the same quantity.

\begin{itemize}
\item[(A1)] One parabolic band with a mass $m$ that depends neither on position nor on energy, a uniform dielectric constant $\epsilon$ that does not depend on frequency, and a confining potential $V(z)$.
\item[(A2)] A sheet density $N$ of electrons, uniform in the plane, neutralised by two uniform positive sheets of density $N/2$ at $z=\pm D$, far outside the electron layer.
\item[(A3)] The light adds the potential energy $Fz\,\mathrm{e}^{-\mathrm{i}\omega t}$ for each electron, with no in-plane wave vector. The layer is much thinner than the wavelength, so the induced fields are electrostatic.
\item[(A4)] Mean field: each electron moves in the Hartree potential of the instantaneous density, without collisions (time-dependent Hartree theory).
\end{itemize}

The Hartree kernel follows from integrating the repulsion $1/(\epsilon r)$ over a disc of radius $R$ and unit density at distance $z$:
\begin{equation}
\int_0^R\frac{2\pi\rho\,d\rho}{\epsilon\sqrt{\rho^2+z^2}}=\frac{2\pi}{\epsilon}\Big(\sqrt{R^2+z^2}-|z|\Big)\;\longrightarrow\;\frac{2\pi R}{\epsilon}+w(z),\qquad w(z)=-\frac{2\pi}{\epsilon}|z| .
\end{equation}
The term $2\pi R/\epsilon$ cancels between the electrons and the positive sheets because the total charge is zero. The sheets contribute $(\pi N/\epsilon)(|z-D|+|z+D|)=2\pi ND/\epsilon$ for $|z|<D$, a constant that is dropped. The unperturbed problem is therefore
\begin{equation}
h\phi_r=E_r\phi_r,\quad h=-\frac{\partial^2}{2m}+V+V_H,\quad V_H(z)=\int w(z-z')\,n(z')\,dz',\quad n=\sum_rN_r\phi_r^2,
\label{scf}
\end{equation}
with $\partial=d/dz$, real normalised $\phi_r$, and $N_r$ the sheet density in subband $r$. At zero temperature each spin fills a disc $k^2/2m<E_F-E_r$, so $N_r=2\pi k_F^2/(2\pi)^2=(m/\pi)(E_F-E_r)$ for $E_r<E_F$. The notation is $E_{sr}=E_s-E_r$, $z_{sr}=\int\phi_sz\phi_r\,dz$, $\Delta N=N_1-N_2$. The spacing $E_{21}$ is always that of the self-consistent $h$ in \eqref{scf}, not that of the empty well.

The induced dipole per area is $-\int z\,\delta n\,dz$, since the electron charge is $-1$, and the response function is $\chi(\omega)=-F^{-1}\int z\,\delta n\,dz$. Because $\int\delta n\,dz=0$, the induced potential $\int w\,\delta n\,dz'$ is constant on either side of the layer; $F$ is thus the field outside the electron layer. For a real field $\mathrm{Re}\,(F\mathrm{e}^{-\mathrm{i}\omega t})$ the absorbed power per area is the time average of field times rate of change of dipole, $\tfrac12\mathrm{Re}[F^*(-\mathrm{i}\omega)\chi F]=\tfrac12\omega\,\mathrm{Im}\chi\,|F|^2$. Absorption lines sit at the poles of $\chi$.

\section{Statements}

\paragraph{Theorem 1 (depolarisation shift).} Assume (A1)--(A4), linear response, and that only the subbands 1 and 2 are kept. Then
\begin{equation}
\chi(\omega)=\frac{2\Delta N\,E_{21}z_{21}^2}{\tilde E^2-\omega^2},\qquad \tilde E^2=E_{21}^2(1+\alpha),\qquad \alpha=\frac{8\pi\,\Delta N\,S}{\epsilon E_{21}},
\label{thm1}
\end{equation}
with $S=\int P(z)^2dz$ and $P(z)=\int_{-\infty}^z\phi_1\phi_2\,dz'$.

\paragraph{Theorem 2 (Kohn's theorem for the parabolic well).} Let $V=\tfrac12m\omega_0^2z^2$ under (A1)--(A3).
(a) For the exact many-electron problem with any pair interaction that depends only on $\mathbf r_a-\mathbf r_b$, and for any eigenstate or thermal mixture as the initial state,
\begin{equation}
\chi(\omega)=\frac{N}{m(\omega_0^2-\omega^2)} .
\label{kohn}
\end{equation}
(b) Under (A4) with all subbands kept, \eqref{kohn} holds for any occupations with $N_1\ge N_2\ge\dots$, in particular at any density and temperature.
(c) The two-subband $\tilde E$ of Theorem 1, with one subband filled, obeys $\tilde E=\omega_0+O(N^2)$; the $N^2$ term is positive, so at low nonzero density $\tilde E$ lies above $\omega_0$.

\section{The depolarisation shift}

\paragraph{Lemma 1 (response to a given potential).} If the total potential felt by an electron changes by $\delta V(z)\mathrm{e}^{-\mathrm{i}\omega t}$, then to first order
\begin{equation}
\delta n(z)=\sum_{r<s}\frac{2(N_r-N_s)E_{sr}}{\omega^2-E_{sr}^2}\,\phi_r(z)\phi_s(z)\,\delta V_{sr},\qquad \delta V_{sr}=\int\phi_s\,\delta V\,\phi_r\,dz .
\label{L1}
\end{equation}

\emph{Proof.} The one-electron density matrix obeys $\mathrm{i}\dot\gamma=[h+\mathbf k^2/2m+\delta V\mathrm{e}^{-\mathrm{i}\omega t},\gamma]$. The perturbation does not depend on the in-plane position or on spin, so $\mathbf k$ and spin are conserved and the equation holds separately for each of their values. The unperturbed $\gamma$ is diagonal with occupations $f_r(\mathbf k)$. Writing $\gamma=\gamma_0+\delta\gamma\,\mathrm{e}^{-\mathrm{i}\omega t}$ and keeping first order, the $sr$ element reads
\begin{equation}
\omega\,\delta\gamma_{sr}=E_{sr}\,\delta\gamma_{sr}+\delta V_{sr}\,(f_r-f_s).
\end{equation}
The in-plane energy has cancelled in $E_{sr}$ because all subbands have the same mass (A1). The denominator $\omega-E_{sr}$ is then independent of $\mathbf k$, and the sum over $\mathbf k$ and spin, divided by the area, turns $f_r-f_s$ into $N_r-N_s$. Diagonal elements vanish because $f_r-f_r=0$. The density change is $\sum_{rs}\phi_s\phi_r\,\delta\gamma_{sr}$, and each pair $r<s$ occurs twice, once as $sr$ and once as $rs$ with $E_{rs}=-E_{sr}$ and $\delta V_{rs}=\delta V_{sr}$:
\begin{equation}
\frac{N_r-N_s}{\omega-E_{sr}}+\frac{N_s-N_r}{\omega+E_{sr}}=(N_r-N_s)\,\frac{2E_{sr}}{\omega^2-E_{sr}^2}.
\end{equation}
This is \eqref{L1}. Switching the field on slowly means $\omega\to\omega+\mathrm{i}0$.

\paragraph{Lemma 2 (the coupling is positive).} For pairs $\mu=(r,s)$ with $r<s$ let $\rho_\mu=\phi_r\phi_s$ and $P_\mu(z)=\int_{-\infty}^z\rho_\mu\,dz'$. Then
\begin{equation}
K_{\mu\nu}\equiv\iint\rho_\mu(z)\,w(z-z')\,\rho_\nu(z')\,dz\,dz'=\frac{4\pi}{\epsilon}\int P_\mu P_\nu\,dz .
\label{L2}
\end{equation}

\emph{Proof.} Orthogonality gives $P_\mu(\pm\infty)=0$. Let $U_\nu(z)=\int w(z-z')\rho_\nu(z')dz'$. Differentiating $|z-z'|$ gives the sign function, so
\begin{equation}
U_\nu'(z)=-\frac{2\pi}{\epsilon}\Big[\int_{-\infty}^z\rho_\nu\,dz'-\int_z^\infty\rho_\nu\,dz'\Big]=-\frac{2\pi}{\epsilon}\big[P_\nu-(0-P_\nu)\big]=-\frac{4\pi}{\epsilon}P_\nu .
\end{equation}
With $\rho_\mu=P_\mu'$, integration by parts gives $K_{\mu\nu}=[P_\mu U_\nu]_{-\infty}^{\infty}-\int P_\mu U_\nu'\,dz$. The boundary term vanishes because $U_\nu$ tends to constants and $P_\mu$ to zero, which leaves \eqref{L2}. For any real numbers $c_\mu$, $\sum c_\mu K_{\mu\nu}c_\nu=(4\pi/\epsilon)\int(\sum c_\mu P_\mu)^2dz\ge0$, so $K$ is positive semidefinite. For the pair $(1,2)$ the diagonal element is $K\equiv4\pi S/\epsilon>0$.

\paragraph{Proof of Theorem 1.} Under (A4) the potential in Lemma 1 is $\delta V=Fz+\int w\,\delta n\,dz'$. With one pair, $\delta n=a\,\phi_1\phi_2$, and the matrix element of $\delta V$ is $\delta V_{21}=Fz_{21}+aK$. Lemma 1 then gives an equation for $a$,
\begin{align}
(\omega^2-E_{21}^2)\,a&=2\Delta N E_{21}\,(Fz_{21}+aK),\\
a&=\frac{2\Delta N E_{21}z_{21}F}{\omega^2-E_{21}^2-2\Delta N E_{21}K}.
\end{align}
The dipole is $\int z\,\delta n\,dz=a z_{21}$, so $\chi=-az_{21}/F$ has the form \eqref{thm1} with $\tilde E^2=E_{21}^2+2\Delta NE_{21}K$. Taking out $E_{21}^2$ gives $\alpha=2\Delta NK/E_{21}$, and Lemma 2 gives $\alpha=8\pi\Delta NS/(\epsilon E_{21})$.

\paragraph{Remark 1 (meaning and sign).} The density $a\phi_1\phi_2$ is a dipole layer with internal field of magnitude $4\pi aP/\epsilon$. Its field energy per area is $(\epsilon/8\pi)\int(4\pi aP/\epsilon)^2dz=2\pi a^2S/\epsilon=\tfrac12Ka^2$. A positive energy quadratic in the amplitude stiffens the oscillator, and the shift is upward whenever $\Delta N>0$. It vanishes with $\Delta N$ and is downward for an inverted population. For $\alpha\ll1$, $\tilde E-E_{21}\simeq\alpha E_{21}/2=\Delta NK$.

\paragraph{Remark 2 (plasma form).} Define $f_{12}=2mE_{21}z_{21}^2$ and $L_{\rm eff}=z_{21}^2/S$. Then
\begin{equation}
\tilde E^2=E_{21}^2+\omega_p^2,\qquad \omega_p^2=\alpha E_{21}^2=\frac{8\pi\Delta NE_{21}S}{\epsilon}=\frac{4\pi}{\epsilon m}\,\frac{\Delta N f_{12}}{L_{\rm eff}},
\end{equation}
where the last step uses $f_{12}/(mL_{\rm eff})=2E_{21}S$. Thus $\omega_p$ is the plasma frequency of a bulk density $\Delta Nf_{12}/L_{\rm eff}$, and for $\alpha\gg1$ the two-subband resonance tends to it.

\paragraph{Remark 3 (line strength).} For $\omega>0$, $\mathrm{Im}\,[\tilde E^2-(\omega+\mathrm{i}0)^2]^{-1}=\pi\,\delta(\omega-\tilde E)/(2\tilde E)$, so $\omega\,\mathrm{Im}\chi=\pi\Delta NE_{21}z_{21}^2\,\delta(\omega-\tilde E)=(\pi\Delta Nf_{12}/2m)\,\delta(\omega-\tilde E)$. At fixed $E_{21}$, $z_{21}$ and $\Delta N$ the shift moves the line and leaves its area unchanged.

\paragraph{Remark 4 (two filled subbands).} At zero temperature with both subbands filled, $\Delta N=(m/\pi)E_{21}$, and $\alpha=8mS/\epsilon$. Added electrons then change $\alpha$ only through the shape of the wave functions.

\paragraph{Remark 5 (empty infinite well).} For hard walls at $0$ and $L$, with $x=\pi z/L$, $\phi_1\phi_2=(2/L)\sin x\sin2x=(\cos x-\cos3x)/L$, so $P=(\sin x-\tfrac13\sin3x)/\pi$. The two sines are orthogonal on $(0,\pi)$ and each square integrates to $\pi/2$, so $S=(L/\pi)\,\pi^{-2}\,(\pi/2)(1+\tfrac19)=5L/(9\pi^2)$.

\paragraph{Remark 6 (local exchange).} If the mean field also contains the exchange-only local-density potential of a medium with dielectric constant $\epsilon$, taken here as a model assumption, $v_x(n)=-(3n/\pi)^{1/3}/\epsilon$, and this potential follows the instantaneous density, then $\delta V$ gains $(dv_x/dn)\,\delta n$. Its matrix element adds $\int\phi_1^2\phi_2^2\,(dv_x/dn)\,dz$ to $K$, and
\begin{equation}
\tilde E^2=E_{21}^2(1+\alpha-\beta),\qquad \beta=-\frac{2\Delta N}{E_{21}}\int\phi_1^2\phi_2^2\,\frac{dv_x}{dn}\,dz .
\end{equation}
Since $dv_x/dn<0$, $\beta$ has the sign of $\Delta N$ and opposes $\alpha$. With one subband filled and nearly fixed orbitals, $\alpha\propto N$ while $\beta\propto N^{1/3}$, so at low density $\beta>\alpha$ and the line lies below $E_{21}$; for the $200$ \AA\ well of the worked example this happens below about $7.5\times10^{-6}\ \mathrm{\AA^{-2}}$. The orbitals and $E_{21}$ must now come from $h+v_x$.

\paragraph{Lemma 3 (all subbands).} Assume $N_r\ge N_s$ for $r<s$, as for Fermi occupations; pairs with $N_r=N_s$ do not contribute to \eqref{L1}. Let $\mu$ run over pairs with $\Delta N_\mu=N_r-N_s>0$, and set $g_\mu=\sqrt{\Delta N_\mu E_\mu}$. Let $\Omega_\lambda^2$ and $v^\lambda$ be the eigenvalues and orthonormal eigenvectors of
\begin{equation}
M_{\mu\nu}=E_\mu^2\delta_{\mu\nu}+2g_\mu K_{\mu\nu}g_\nu .
\label{M}
\end{equation}
Then
\begin{equation}
\chi=\frac Nm\sum_\lambda\frac{f_\lambda}{\Omega_\lambda^2-\omega^2},\qquad f_\lambda=\frac{2m}{N}\Big(\sum_\mu g_\mu z_\mu v^\lambda_\mu\Big)^2,\qquad\sum_\lambda f_\lambda=1 .
\label{L3}
\end{equation}

\emph{Proof.} Write $\delta n=\sum_\mu g_\mu x_\mu\rho_\mu$. Lemma 1 gives $(\omega^2-E_\mu^2)g_\mu x_\mu=2g_\mu^2(Fz_\mu+\sum_\nu K_{\mu\nu}g_\nu x_\nu)$. Dividing by $g_\mu$ and rearranging gives $\sum_\nu(M_{\mu\nu}-\omega^2\delta_{\mu\nu})x_\nu=-2Fg_\mu z_\mu$. The symmetric matrix is inverted in its eigenbasis, and $\chi=-\sum_\mu z_\mu g_\mu x_\mu/F$ takes the form \eqref{L3}. Completeness of the $v^\lambda$ gives $\sum_\lambda f_\lambda=(2m/N)\sum_{r<s}(N_r-N_s)E_{sr}z_{sr}^2$. The term with $-N_sE_{sr}=N_sE_{rs}$ is the contribution of the downward transitions from $s$, so the sum equals $\sum_rN_r\sum_sE_{sr}z_{sr}^2$. From $[\partial^2,z]=2\partial$ follows $[h,z]=-\partial/m$, hence $[z,[h,z]]=1/m$; the expectation value of $2zhz-z^2h-hz^2$ in state $r$ is $2\sum_sE_{sr}z_{sr}^2$. Each inner sum is therefore $1/2m$ (the Thomas--Reiche--Kuhn rule), and the total is 1.

\paragraph{Remark 7 (when two subbands suffice).} The $\tilde E^2$ of Theorem 1 is the diagonal element $M_{\mu\mu}$ for $\mu=(1,2)$. It approximates an eigenvalue when the off-diagonal elements $2g_\mu K_{\mu\nu}g_\nu$ are small compared with $|M_{\nu\nu}-M_{\mu\mu}|$. A diagonal element is a weighted mean of the eigenvalues, $M_{\mu\mu}=\sum_\lambda(v^\lambda_\mu)^2\Omega_\lambda^2$, so $\tilde E$ is never below the lowest $\Omega_\lambda$. When subband 2 holds a sizeable fraction of the electrons and $E_{32}$ is close to $E_{21}$, the pair $(2,3)$ can have a comparable diagonal element and the condition can fail. The coupling to this pair is proportional to $g_{(23)}=\sqrt{(N_2-N_3)E_{32}}$ and vanishes as $N_2\to0$.

\section{The parabolic well}

\paragraph{Lemma 4 (ladder operator of the centre of mass).} Let
\begin{equation}
H=\sum_a\Big(\frac{\mathbf p_a^2}{2m}+\frac12m\omega_0^2z_a^2\Big)+\sum_{a<b}W(\mathbf r_a-\mathbf r_b),\qquad A^\dagger=\sum_a(m\omega_0z_a-\partial_a),
\end{equation}
for $N_e$ electrons, with $\partial_a=\partial/\partial z_a$ and $A=\sum_a(m\omega_0z_a+\partial_a)$. Then $[H,A^\dagger]=\omega_0A^\dagger$, $[H,A]=-\omega_0A$ and $[A,A^\dagger]=2m\omega_0N_e$.

\emph{Proof.} Let $Z=\sum_az_a$ and $\mathcal D=\sum_a\partial_a$. Only the kinetic energy fails to commute with $Z$, and $[H,Z]=-\mathcal D/m$ as in Lemma 3. Only the potentials fail to commute with $\mathcal D$, and for a multiplicative $\mathcal U$ one has $[\mathcal U,\partial_a]=-\partial_a\mathcal U$. In the pair term, $(\partial_a+\partial_b)W(\mathbf r_a-\mathbf r_b)=0$, because the two derivatives are equal and opposite; this is the cancellation of action and reaction. What remains is $[H,\mathcal D]=-m\omega_0^2Z$. Then
\begin{equation}
[H,m\omega_0Z\mp\mathcal D]=-\omega_0\mathcal D\pm m\omega_0^2Z=\pm\omega_0\,(m\omega_0Z\mp\mathcal D).
\end{equation}
With $[\mathcal D,Z]=N_e$, $[A,A^\dagger]=-m\omega_0[Z,\mathcal D]+m\omega_0[\mathcal D,Z]=2m\omega_0N_e$.

\paragraph{Proof of Theorem 2(a).} The light couples through $FZ$, and $Z=(A+A^\dagger)/(2m\omega_0)$. If $H|k\rangle=\mathcal E_k|k\rangle$, then $HA^\dagger|k\rangle=(A^\dagger H+\omega_0A^\dagger)|k\rangle=(\mathcal E_k+\omega_0)A^\dagger|k\rangle$, and $A|k\rangle$ is either zero or an eigenstate at $\mathcal E_k-\omega_0$. Both operators are symmetric in the electrons and preserve antisymmetry. So $Z$ connects $|k\rangle$ only to energies $\mathcal E_k\pm\omega_0$. The argument of Lemma 1, applied to the many-electron density matrix $|k\rangle\langle k|$, gives
\begin{equation}
\delta\langle Z\rangle=F\sum_j|\langle j|Z|k\rangle|^2\frac{2(\mathcal E_j-\mathcal E_k)}{\omega^2-(\mathcal E_j-\mathcal E_k)^2}
=F\,\frac{2\omega_0}{\omega^2-\omega_0^2}\,\frac{\langle k|AA^\dagger|k\rangle-\langle k|A^\dagger A|k\rangle}{4m^2\omega_0^2}.
\end{equation}
The difference in the numerator is $\langle[A,A^\dagger]\rangle=2m\omega_0N_e$, so $\delta\langle Z\rangle=FN_e/[m(\omega^2-\omega_0^2)]$. Dividing by the area and by $-F$ gives \eqref{kohn}. The result does not depend on $k$, so it survives any average over eigenstates, in particular a thermal one.

\paragraph{Lemma 5 (matrix elements in mean field).} For the self-consistent states of the parabolic well,
\begin{equation}
\langle s|\partial|r\rangle=-mE_{sr}z_{sr},\qquad (V_H')_{sr}=m(E_{sr}^2-\omega_0^2)\,z_{sr}.
\label{L5}
\end{equation}

\emph{Proof.} The $sr$ element of $[h,z]=-\partial/m$ is $E_{sr}z_{sr}=-\langle s|\partial|r\rangle/m$, which is the first relation. The $sr$ element of $[\partial,h]=V'+V_H'$ is $(E_r-E_s)\langle s|\partial|r\rangle=mE_{sr}^2z_{sr}$. Subtracting $V'_{sr}=m\omega_0^2z_{sr}$ gives the second. The states decay at infinity, so no boundary terms arise.

\paragraph{Proof of Theorem 2(b).} Try a rigid displacement, $n(z-u)-n(z)\simeq\delta n=-u\,n'$, with
\begin{equation}
u=-\frac{F}{m(\omega_0^2-\omega^2)} .
\end{equation}
Its Hartree potential is $-u\int w(z-z')n'(z')dz'=u\int\partial_{z'}w\;n\,dz'=-u\int\partial_zw\;n\,dz'=-uV_H'(z)$, by one integration by parts and $\partial_{z'}w(z-z')=-\partial_zw(z-z')$. With $F=-um(\omega_0^2-\omega^2)$ and Lemma 5,
\begin{equation}
\delta V_{sr}=-um(\omega_0^2-\omega^2)z_{sr}-um(E_{sr}^2-\omega_0^2)z_{sr}=um\,(\omega^2-E_{sr}^2)\,z_{sr}.
\end{equation}
The factor $\omega^2-E_{sr}^2$ cancels the denominator of Lemma 1 in every pair, and the density produced by this potential is
\begin{equation}
\delta n_{\rm out}=2um\sum_{r<s}(N_r-N_s)E_{sr}z_{sr}\,\phi_r\phi_s .
\end{equation}
The trial density is expanded with $\phi_r'=\sum_s\phi_s\langle s|\partial|r\rangle$, which requires the complete set of subbands:
\begin{equation}
-un'=-2u\sum_rN_r\phi_r\phi_r'=2um\sum_{r,s}N_rE_{sr}z_{sr}\phi_r\phi_s=2um\sum_{r<s}(N_r-N_s)E_{sr}z_{sr}\phi_r\phi_s .
\end{equation}
In the last step the terms $rs$ and $sr$ were combined with $E_{rs}=-E_{sr}$, and $r=s$ drops out because $E_{rr}=0$. The two densities agree, so the trial function solves the self-consistent equation. That equation is the linear system of Lemma 3, whose solution is unique when $\omega^2$ is not an eigenvalue of $M$. Finally $\int z\,\delta n\,dz=-u\int zn'dz=uN$, and $\chi=-uN/F$ is \eqref{kohn}. Comparison with \eqref{L3} shows that $\omega_0^2$ is an eigenvalue of $M$ carrying the whole strength $f=1$, and that all other modes have $f_\lambda=0$.

The depolarisation shift has been derived for two subbands and extended to all subbands, and parts (a) and (b) of Theorem 2 are proved: the parabolic well absorbs only at $\omega_0$, whatever the density. What remains is the reason for this cancellation, the proof of part (c) on the two-subband error, the limits of the theorem, and a worked example with numerical checks.
